# Bond enthalpy of a diatomic metal–ligand molecule at temperature T

A model of a metal halide vapour needs a bond enthalpy at the temperature of the source, but the energy at hand is a calculated dissociation energy at absolute zero, with the molecule's zero-point energy already taken into account. Someone must decide whether to enter that energy unchanged, to add a thermal correction, or to correct for zero-point motion as well. For a diatomic molecule ML that breaks into two atoms,

$$\mathrm{ML(g)}\rightarrow \mathrm{M(g)}+\mathrm{L(g)},$$

the answer is

$$\Delta H(T)=D_0+\tfrac32RT-E_{\rm vib}(T). \qquad (1)$$

Here $D_0$ is the molar energy that takes ML from its lowest level to M and L at rest, each in its own lowest level. The molecule's lowest level already contains the zero-point energy, so $E_{\rm vib}$ is the thermal vibrational energy counted upward from that level. No further zero-point correction belongs in equation (1). An electronic-structure calculation with fixed nuclei gives instead the well depth $D_e$, measured from the potential minimum. The molecule's zero-point energy must be subtracted from $D_e$ once to obtain $D_0$. If the calculation also omits spin–orbit coupling, a separate electronic correction may be needed, as the chlorine atom shows below.

The gases are ideal, rotation is classical, and thermal electronic excitation is negligible. The bond is treated as a rigid rotor and, where an explicit $E_{\rm vib}$ is needed, as a harmonic oscillator. All energies are molar unless a single particle is mentioned.

## First derivation: counting the energy of each gas

### Enthalpy from energy levels

Let $\varepsilon_i$ be the energies of one particle above its lowest level. At temperature $T$ the probability of state $i$ is $e^{-\varepsilon_i/kT}/q$, where $q=\sum_i e^{-\varepsilon_i/kT}$. Differentiating $q$ at fixed volume gives

$$\frac{dq}{dT}=\sum_i\frac{\varepsilon_i}{kT^2}e^{-\varepsilon_i/kT}.$$

Division by $q$ turns the sum into the mean energy over $kT^2$. For one mole, therefore,

$$E=RT^2\frac{d\ln q}{dT}. \qquad (2)$$

If the energy is a sum of independent parts, $q$ is a product, $\ln q$ is a sum, and the mean energies add.

The enthalpy of species X is its lowest energy $E_{0,\rm X}$, plus its thermal energy, plus $pV$. Write the last two together as $h_{\rm X}(T)$. By definition $D_0=E_{0,\rm M}+E_{0,\rm L}-E_{0,\rm ML}$, so

$$\Delta H(T)=D_0+h_{\rm M}+h_{\rm L}-h_{\rm ML}. \qquad (3)$$

### Translation and the $pV$ term

A particle of mass $m$ on one axis of a box of side $\ell$ has energies $h^2n^2/(8m\ell^2)$. In a macroscopic box the levels are so close that the sum over $n$ becomes an integral:

$$q_1=\int_0^\infty e^{-an^2}dn=\frac12\sqrt{\frac{\pi}{a}},\qquad a=\frac{h^2}{8m\ell^2kT}.$$

Since $a\propto1/T$, we have $q_1\propto T^{1/2}$. Equation (2) then gives $RT/2$ per axis and $3RT/2$ for three axes. The mass has dropped out.

For a cube, $\ell^2=V^{2/3}$, so each translational level varies as $V^{-2/3}$. A level $\varepsilon$ exerts the pressure $-d\varepsilon/dV=2\varepsilon/(3V)$. Averaging over the levels gives

$$pV=\tfrac23E_{\rm tr}=\tfrac23\cdot\tfrac32RT=RT.$$

Each species thus carries $5RT/2$ from translation and $pV$. The atoms have nothing else, because their electrons stay in the lowest level:

$$h_{\rm M}+h_{\rm L}=5RT. \qquad (4)$$

### Rotation

The rotational levels are $hcBJ(J+1)$ with degeneracy $2J+1$, where $B$ is the rotational constant as a wavenumber. With $\sigma=hcB/kT$,

$$q_{\rm rot}=\sum_{J=0}^{\infty}f(J),\qquad f(J)=(2J+1)e^{-\sigma J(J+1)}.$$

For small $\sigma$ the Euler–Maclaurin formula replaces the sum by an integral and end corrections:

$$q_{\rm rot}=\int_0^\infty f\,dJ+\tfrac12f(0)-\tfrac1{12}f'(0)+\dots$$

The substitution $u=J(J+1)$, $du=(2J+1)dJ$ makes the integral $1/\sigma$. Also $f(0)=1$ and $f'(0)=2-\sigma$. The later terms are of order $\sigma$, so

$$q_{\rm rot}=\frac1\sigma+\frac12-\frac16+O(\sigma)=\frac1\sigma\left[1+\frac\sigma3+O(\sigma^2)\right].$$

Hence $\ln q_{\rm rot}=-\ln\sigma+\sigma/3+O(\sigma^2)$. Because $d\sigma/dT=-\sigma/T$, equation (2) gives

$$E_{\rm rot}=RT\left(1-\frac\sigma3+\dots\right)=RT-\frac{N_AhcB}{3}+\dots \qquad (5)$$

Classical rotation keeps the first term. The next term lowers the molecule's energy and so raises $\Delta H$ by $N_AhcB/3$.

### Vibration and the difference

Harmonic levels above the lowest are $v\,hc\omega$, with $v=0,1,2,\dots$ and $\omega$ the harmonic wavenumber. Let $\theta=hc\omega/k$ and $x=\theta/T$. The geometric series gives

$$q_{\rm vib}=\sum_{v=0}^{\infty}e^{-vx}=\frac1{1-e^{-x}},\qquad \frac{d\ln q_{\rm vib}}{dx}=-\frac1{e^x-1}.$$

With $dx/dT=-x/T$, equation (2) yields

$$E_{\rm vib}=RT\,\frac{x}{e^x-1}=\frac{R\theta}{e^{\theta/T}-1}. \qquad (6)$$

The molecule therefore has

$$h_{\rm ML}=\tfrac52RT+RT+E_{\rm vib}=\tfrac72RT+E_{\rm vib}.$$

Putting this and equation (4) into equation (3),

$$\Delta H=D_0+5RT-\tfrac72RT-E_{\rm vib}=D_0+\tfrac32RT-E_{\rm vib},$$

which is equation (1).

## Second derivation: the slope of the equilibrium constant

The same enthalpy governs how the dissociation equilibrium shifts with temperature. This route finds the equilibrium constant first and never adds up the enthalpies of the separate gases.

### The chemical potential

For $N$ identical particles in a dilute gas the partition function is $q^N/N!$. Let $\varepsilon_0$ be the lowest energy of one particle. With $\ln N!\approx N\ln N-N$, the free energy is

$$F=N\varepsilon_0-NkT\left[\ln\frac qN+1\right].$$

Differentiation with respect to $N$ at fixed $T$ and $V$ gives

$$\mu=\varepsilon_0-kT\left[\ln\frac qN+1\right]+kT=\varepsilon_0-kT\ln\frac qN.$$

The three translational factors $q_1$ multiply to $V/\Lambda^3$, with $\Lambda=h/\sqrt{2\pi mkT}$. Let $z$ be the internal partition function. For partial pressure $p$ the ideal-gas law gives $V/N=kT/p$, so

$$\mu=\varepsilon_0-kT\ln\frac{kT\,z}{p\Lambda^3}. \qquad (7)$$

### The equilibrium constant

At equilibrium $\mu_{\rm ML}=\mu_{\rm M}+\mu_{\rm L}$. Inserting equation (7) three times, collecting the lowest energies into $D_0/N_A$, and taking the exponential gives

$$K=\frac{p_{\rm M}p_{\rm L}}{p_{\rm ML}\,p^\circ}
=\frac{kT}{p^\circ}\,\frac{\Lambda_{\rm ML}^3}{\Lambda_{\rm M}^3\Lambda_{\rm L}^3}\,
\frac{z_{\rm M}z_{\rm L}}{z_{\rm ML}}\,e^{-D_0/RT}, \qquad (8)$$

where $p^\circ$ is the standard pressure. The powers of temperature can now be read off:

- The prefactor $kT$ gives $T^{1}$.
- Each $\Lambda^3$ varies as $T^{-3/2}$. One stands above and two below, which gives $T^{3/2}$.
- The atoms have constant $z$, equal to the degeneracy of the lowest level.
- The molecule has $z_{\rm ML}=g_{\rm ML}q_{\rm rot}q_{\rm vib}$ with $q_{\rm rot}\propto T$. Being in the denominator, it gives $T^{-1}/q_{\rm vib}$.

The total power is $1+\frac32-1=\frac32$, so

$$\ln K=C+\tfrac32\ln T-\ln q_{\rm vib}-\frac{D_0}{RT}, \qquad (9)$$

where $C$ collects masses, degeneracies, the rotational constant and $p^\circ$.

### From slope to enthalpy

At constant pressure $dG/dT=-S$. With $G=H-TS$,

$$\frac{d}{dT}\left(\frac GT\right)=-\frac ST-\frac G{T^2}=-\frac{H}{T^2}.$$

Apply this to products minus reactant in their standard states, where $\Delta G^\circ=-RT\ln K$. The result is the van 't Hoff equation,

$$\Delta H=RT^2\frac{d\ln K}{dT}.$$

The enthalpy of an ideal gas does not depend on pressure, so no standard-state mark is needed on $\Delta H$. Differentiating equation (9) term by term,

$$\Delta H=RT^2\left[\frac{3}{2T}-\frac{d\ln q_{\rm vib}}{dT}+\frac{D_0}{RT^2}\right]
=\tfrac32RT-E_{\rm vib}+D_0,$$

where equation (2) identifies the vibrational term. This is equation (1) again.

## What each derivation assumes

Both routes use ideal gases, separable motions, classical rotation and a fixed electronic level. Their agreement checks the thermodynamic bookkeeping. It does not check those approximations, which enter both through the same partition functions.

The first route needs mean energies and the pressure of a gas. It does not use chemical equilibrium or the factor $N!$, and it shows where the energy resides. The second needs both of these, and in return it gives the equilibrium constant itself. It also shows why a ground-level degeneracy can change $K$ without changing $\Delta H$: the degeneracy sits in $C$, whose derivative is zero.

The second route also says what a measured slope means. A plot of $\ln K$ against $1/T$ has local slope $-\Delta H(T)/R$, not $-D_0/R$. Within this model, $D_0$ follows from $\Delta H$ by subtracting $\frac32RT-E_{\rm vib}$ at the temperature where the slope was taken. If electronic excitation matters, as it does for chlorine at 700 K, its contribution to $\Delta H$ must be subtracted too.

## Size and limits of the correction

For $x>0$ the exponential series gives $e^x-1>x$. Equation (6) then implies $0<E_{\rm vib}<RT$, and therefore

$$\tfrac12RT<\Delta H-D_0<\tfrac32RT. \qquad (10)$$

Within this model the bond enthalpy does exceed $D_0$ at every temperature where rotation is classical.

When $T\ll\theta$ but $kT\gg hcB$, vibration is frozen and the excess approaches $3RT/2$. At still lower temperature, $kT\ll hcB$, rotation freezes too. The molecule then lacks its rotational $RT$, and the ideal-gas excess becomes $5RT/2$. Equation (1) does not cover that regime.

For $T\gg\theta$, expand the denominator of equation (6):

$$\frac{x}{e^x-1}=\frac1{1+x/2+x^2/6+\dots}=1-\frac x2+\frac{x^2}{12}+\dots$$

Since $RTx=R\theta=N_Ahc\omega$,

$$\Delta H=D_0+\tfrac12N_Ahc\omega+\tfrac12RT-\frac{RTx^2}{12}+\dots \qquad (11)$$

The first two terms are the harmonic estimate of the well depth measured from the potential minimum. The zero-point energy reappears because a quantum oscillator's thermal energy lags behind the classical $RT$ by that amount.

The energy change at constant temperature, without the $pV$ term, is smaller. One mole of gas becomes two, so $\Delta(pV)=RT$ and

$$\Delta U=D_0+\tfrac12RT-E_{\rm vib}. \qquad (12)$$

This can lie on either side of $D_0$. The guaranteed excess in equation (10) belongs to the enthalpy, which includes the work of making room for the extra mole of gas.

## A copper chloride example

Take rough, round parameters in the regime of the CuCl monomer: $D_0=375$ kJ/mol, $\omega=410$ cm$^{-1}$ and $B=0.18$ cm$^{-1}$. They correspond to $\theta=589.9$ K and a rotational temperature $hcB/k=0.259$ K. Rotation is thus classical at both temperatures used here, 298.15 K and 700 K. The second is a rough temperature for a hot vapour process.

At 298.15 K, $RT=2.479$ kJ/mol and $x=1.9785$. Equation (6) gives

$$E_{\rm vib}=\frac{2.479\times1.9785}{e^{1.9785}-1}=0.787\ \text{kJ/mol}.$$

The excess is $3.718-0.787=2.931$ kJ/mol, and $\Delta H=377.9$ kJ/mol, or 3.917 eV per molecule.

At 700 K, $RT=5.820$ kJ/mol and $x=0.8427$. Now

$$E_{\rm vib}=\frac{5.820\times0.8427}{e^{0.8427}-1}=3.708\ \text{kJ/mol}.$$

The excess is $8.730-3.708=5.022$ kJ/mol, and $\Delta H=380.0$ kJ/mol, or 3.939 eV per molecule. Heating more than doubles $3RT/2$, but the awakened vibration takes back a larger share.

The harmonic zero-point energy is 2.452 kJ/mol. Subtracting it along with $E_{\rm vib}$ would count it twice and make $\Delta H$ too low by that amount, nearly half of the 700 K excess. Equation (12) gives $\Delta U-D_0=2.910-3.708=-0.798$ kJ/mol at 700 K: the energy change lies below $D_0$ while the enthalpy change lies above it.

As a numerical test, the enthalpies were also built from explicit sums over box, rotor and oscillator levels at 298.15, 700 and 3000 K. The largest difference from equation (1) was 0.0009 kJ/mol. The rotational correction in equation (5) accounts for 0.0007 kJ/mol, and the finite size of the 1 µm box for the remaining 0.0002 kJ/mol at 3000 K. The 3000 K case examines only the mathematical limit: the first three terms of equation (11) give 389.92 kJ/mol, against 389.84 kJ/mol from equation (1).

## When electronic excitation is not negligible

An excited level adds thermal energy to the species that owns it. Equation (1) becomes

$$\Delta H=D_0+\tfrac32RT-E_{\rm vib}+E_{\rm el,M}+E_{\rm el,L}-E_{\rm el,ML}.$$

Excitation of the atoms raises the bond enthalpy; excitation of the molecule lowers it. Atomic chlorine has a lower level of degeneracy 4 and an upper one of degeneracy 2, separated by roughly $\Delta=880$ cm$^{-1}$. With $y=hc\Delta/kT$, the upper population is $2e^{-y}/(4+2e^{-y})$, so

$$E_{\rm el,L}=N_Ahc\Delta\,\frac{2e^{-y}}{4+2e^{-y}}=\frac{N_Ahc\Delta}{1+2e^y}.$$

This is 0.075 kJ/mol at 298.15 K, or 2.6% of the excess from equation (1). At 700 K it is 0.797 kJ/mol, or 15.9%. It reaches 10% near 500 K. Whether it is negligible depends on the accuracy wanted: at 700 K it is about 16% of the excess from equation (1), but only about 0.2% of the whole bond enthalpy.

The choice of $D_0$ matters here as well. A calculation without spin–orbit coupling places the chlorine atom, to first order in that coupling, at the degeneracy-weighted mean of the two levels. That mean is $2\Delta/6=\Delta/3$ above the lowest level, about 3.5 kJ/mol. Such a dissociation energy must first be lowered by this amount, provided the closed-shell molecule has no first-order shift. The thermal term is then added.

## The model beside the real vapour

Real CuCl has an anharmonic bond that stretches as it rotates. A rotating Morse oscillator with the same $D_0$, $\omega$ and $B$ estimates these effects together. They change $\Delta H$ by $-0.018$ kJ/mol at 298.15 K and $-0.106$ kJ/mol at 700 K. The Morse form fixes the anharmonicity from $D_0$ and $\omega$, at 1.33 cm$^{-1}$, which is below the roughly 1.6 cm$^{-1}$ reported for CuCl. Spectroscopic constants give shifts nearer $-0.021$ and $-0.12$ kJ/mol, so these figures estimate the size of the effect, not its last digits. Rough estimates for the higher electronic levels of copper and CuCl contribute less than $10^{-6}$ kJ/mol at 700 K. With all the sized effects included, the model gives 378.0 and 380.7 kJ/mol. Thermal population of the upper fine-structure level is the largest of these thermal corrections at 700 K, and an error in the rough input $D_0$ passes unchanged into $\Delta H$.

Near 700 K, the equilibrium vapour over copper(I) chloride consists mainly of associated molecules such as Cu$_3$Cl$_3$, and the CuCl monomer is a minor species. Breaking them into monomers is a separate reaction with its own enthalpy. A heat balance for the vapour must include it, but it is not part of the monomer's bond enthalpy.

## A polyatomic ligand

Equation (1) also fails if L is itself a molecule. Suppose L and ML are both nonlinear and rigid, with classical rotation and harmonic vibrations. Each then has rotational energy $3RT/2$, which cancels in the difference. The additional free particle still contributes $5RT/2$, so

$$\Delta H=D_0+\tfrac52RT-\left[E_{\rm vib}({\rm ML})-E_{\rm vib}({\rm L})\right].$$

If L has $n$ atoms, it has $3n-6$ vibrations and ML has $3(n+1)-6$, three more. At high temperature each mode approaches $RT$, and the part of the excess proportional to $T$ becomes $\frac52RT-3RT=-\frac12RT$. The diatomic value was $+\frac12RT$. The lower bound in equation (10) therefore cannot be carried over to polyatomic ligands, and the bond enthalpy of such a molecule may fall below its $D_0$ once $RT/2$ outweighs the zero-point energy gained on binding. For three new modes of equal vibrational temperature $\theta$ and unchanged ligand modes, this requires $x/(e^x-1)>5/6$, or $T>2.8\,\theta$: about 400 K for modes of 100 cm$^{-1}$, but about 1200 K for 300 cm$^{-1}$ and 2000 K for 500 cm$^{-1}$. A complex whose new modes lie at several hundred cm$^{-1}$ therefore still has $\Delta H>D_0$ at 700 K.

The complete set of computed values is in the numerical output below.

## Values computed for the example and the checks

```
D0 (rough input): 375.0 kJ/mol
Harmonic wavenumber (rough input): 410 cm^-1
Rotational constant (rough input): 0.18 cm^-1
Cl fine-structure splitting (rough input): 880 cm^-1
Vibrational temperature hcw/k: 589.9 K
Rotational temperature hcB/k: 0.259 K
Zero-point energy, harmonic: 2.452 kJ/mol
Morse anharmonicity constant: 1.332 cm^-1
--- T = 298.15 K ---
RT: 2.479 kJ/mol
3RT/2: 3.718 kJ/mol
hcw/kT: 1.9785 (no unit)
Thermal vibrational energy: 0.787 kJ/mol
Excess over D0: 2.931 kJ/mol
Bond enthalpy, formula: 377.931 kJ/mol = 3.9170 eV
Bond enthalpy, level sums: 377.932 kJ/mol
Neglected Cl fine structure: +0.075 kJ/mol
  as share of excess: 2.6 %
Neglected Morse and stretching: -0.018 kJ/mol
Other electronic levels, bound: 3.5e-21 kJ/mol
Bond enthalpy with these effects: 377.988 kJ/mol
--- T = 700.00 K ---
RT: 5.820 kJ/mol
3RT/2: 8.730 kJ/mol
hcw/kT: 0.8427 (no unit)
Thermal vibrational energy: 3.708 kJ/mol
Excess over D0: 5.022 kJ/mol
Bond enthalpy, formula: 380.022 kJ/mol = 3.9387 eV
Bond enthalpy, level sums: 380.023 kJ/mol
Neglected Cl fine structure: +0.797 kJ/mol
  as share of excess: 15.9 %
Neglected Morse and stretching: -0.106 kJ/mol
Other electronic levels, bound: 6.0e-08 kJ/mol
Bond enthalpy with these effects: 380.714 kJ/mol
--- Further checks ---
Quantum rotation correction: +0.00072 kJ/mol
Largest gap, sums minus formula: 0.00091 kJ/mol
Slope of bond enthalpy at 700 K: 4.632 J/(mol K)
High-T limit at 3000 K: 389.924 kJ/mol
Formula at 3000 K (limit test only): 389.844 kJ/mol
Fine structure is 10 % of excess at: 502 K
```
